**Positivity of the spectral matrix and a two-level violation**

The program tests that positive semidefinite scattering matrices \(\Sigma^{\rm in}\) and \(\Sigma^{\rm out}\) give a positive semidefinite spectral matrix \(A=i(G^R-G^A)=G^R\Gamma G^A\), where \(\Gamma=\Sigma^{\rm in}+\Sigma^{\rm out}\) and \(G^R\), \(G^A\) are the retarded and advanced Green functions. Random matrices are used to assert positivity and the equal number of negative eigenvalues of \(A\) and \(\Gamma\). The steady-state formula for the occupied part \(G^n=G^R\Sigma^{\rm in}G^A\) is compared with time evolution of two levels and two differently filled, discretized leads; the largest difference in the density matrix is \(3.1\times10^{-5}\). Exact diagonalization of two levels and one discretized lead agrees with the broadened spectral formula to \(3.9\times10^{-4}\) of the largest matrix element. For the arithmetic on-shell average, the program asserts damped poles, the sum rule, a negative eigenvalue of \(A\) at every scanned energy, and the formula for the window of negative \(A_{11}\). The output shows a lowest \(A_{11}\) of \(-4.90\) Ha\(^{-1}\) and an integrated negative weight of \(-0.0064\) state on level 1. Further assertions cover a bound state outside a band, the positive geometric average, and a case in which \(A\) is positive but \(G^n\) is not.

## Verification by program

```python
"""
Result under test: in a steady state, positive semidefinite (PSD) scattering-in
and scattering-out matrices S_in = -i Sigma^<, S_out = i Sigma^> make the spectral
matrix A = i (G - G^dagger) PSD, because A = G Gamma G^dagger with
Gamma = S_in + S_out.  A and Gamma have equal inertia, so an indefinite Gamma
always gives negative spectral weight.
G = (E - H - Sigma)^(-1) is the retarded Green function, with
Sigma = Lambda - i Gamma / 2.  Gn = G S_in G^dagger is the occupied part of A.
Example: two levels and one Lorentzian lead; an arithmetic on-shell average of
the lead self-energy is indefinite.  Hartree atomic units throughout.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
rng = np.random.default_rng(7)


def dagger(m):
    return np.conj(np.swapaxes(m, -1, -2))


def green(energy, effective_h):
    """Retarded Green function for an array of (possibly complex) energies."""
    energy = np.atleast_1d(energy)
    n = effective_h.shape[-1]
    return np.linalg.inv(energy[:, None, None] * np.eye(n) - effective_h)


def spectral(g):
    return 1j * (g - dagger(g))


def lead_sigma(z, center, width, peak):
    """Retarded scalar self-energy of a lead with a Lorentzian rate."""
    return 0.5 * peak * width / (z - center + 1j * width)


def fermi(energy, mu, kt):
    return expit(-(energy - mu) / kt)


# ---- Random matrices: positivity and equality of inertia -------------------
def random_complex(n, m):
    return rng.normal(size=(n, m)) + 1j * rng.normal(size=(n, m))


worst_psd = np.inf
for trial in range(200):
    b, c, d = random_complex(4, 2), random_complex(4, 3), random_complex(4, 4)
    s_in, s_out, h = b @ dagger(b), c @ dagger(c), d + dagger(d)
    g = green(rng.normal(), h - 0.5j * (s_in + s_out))[0]
    a = spectral(g)
    scale = np.linalg.norm(a)
    gn = g @ s_in @ dagger(g)
    for matrix in (a, gn, a - gn):
        worst_psd = min(worst_psd, np.linalg.eigvalsh(matrix)[0] / scale)
    d = random_complex(4, 4)
    gamma_any = d + dagger(d)
    a_any = spectral(green(rng.normal(), h - 0.5j * gamma_any)[0])
    assert (np.sum(np.linalg.eigvalsh(a_any) < 0)
            == np.sum(np.linalg.eigvalsh(gamma_any) < 0))
assert worst_psd > -1e-10  # rounding only

# ---- Keldysh equation against time evolution with two unequal leads --------
levels = np.array([-0.01, 0.01])
test_width, test_peak, test_kt = 0.01, 0.01, 0.002
leads = [(np.array([1.0, 0.5j]), -0.01, 0.01),
         (np.array([0.4, -1.0]), 0.01, -0.01)]  # vector, center, mu
n_bath = 600
step = 0.30 / n_bath
bath = -0.15 + step * (np.arange(n_bath) + 0.5)
size = 2 + 2 * n_bath
h_full = np.zeros((size, size), complex)
h_full[:2, :2] = np.diag(levels)
filling = np.zeros(size)
filling[0] = 1.0
for index, (vector, center, mu) in enumerate(leads):
    part = slice(2 + index * n_bath, 2 + (index + 1) * n_bath)
    rate = -2 * lead_sigma(bath, center, test_width, test_peak).imag
    coupling = vector[:, None] * np.sqrt(rate * step / (2 * np.pi))
    h_full[:2, part] = coupling
    h_full[part, :2] = dagger(coupling)
    h_full[part, part] = np.diag(bath)
    filling[part] = fermi(bath, mu, test_kt)
values, vectors = np.linalg.eigh(h_full)
evolution = (vectors[:2] * np.exp(-1j * values * 6000.0)) @ dagger(vectors)
density_time = (evolution * filling) @ dagger(evolution)

grid = np.linspace(-0.3, 0.3, 30001)
sigma = np.zeros((grid.size, 2, 2), complex)
s_in = np.zeros_like(sigma)
for vector, center, mu in leads:
    scalar = lead_sigma(grid, center, test_width, test_peak)
    outer = np.outer(vector, vector.conj())
    sigma += scalar[:, None, None] * outer
    s_in += (-2 * scalar.imag * fermi(grid, mu, test_kt))[:, None, None] * outer
g = green(grid, np.diag(levels) + sigma)
density_keldysh = (g @ s_in @ dagger(g)).sum(axis=0) * (grid[1] - grid[0])
density_keldysh /= 2 * np.pi
keldysh_error = np.max(np.abs(density_time - density_keldysh))
assert keldysh_error < 1e-3  # finite lead window

# ---- Bound state outside a band: positive residue and total weight one -----
hop, site, tau = 0.01, 0.025, 0.008
ratio = (tau / hop) ** 2


def chain_sigma(e):
    return 0.5 * ratio * (e - np.sqrt(e * e - 4 * hop * hop))


bound = brentq(lambda e: e - site - chain_sigma(e), 2 * hop, 10 * hop, xtol=1e-15)
slope = 0.5 * ratio * (1 - bound / np.sqrt(bound**2 - 4 * hop**2))
residue = 1 / (1 - slope)


def band_integrand(angle):
    e = 2 * hop * np.cos(angle)
    rate = ratio * 2 * hop * np.sin(angle)
    a = rate / ((e - site - 0.5 * ratio * e) ** 2 + rate**2 / 4)
    return a * 2 * hop * np.sin(angle) / (2 * np.pi)


band_weight = quad(band_integrand, 0, np.pi)[0]
assert residue > 0 and abs(residue + band_weight - 1) < 1e-7

# ---- Two-level example: lead and on-shell self-energies --------------------
center, width, peak, mu, kt = 0.01, 0.005, 0.01, 0.0, 0.005
ones = np.ones((2, 2))
on_shell = lead_sigma(levels, center, width, peak)
rates = -2 * on_shell.imag
occupation = fermi(levels, mu, kt)


def arithmetic(x):
    return 0.5 * (x[:, None] + x[None, :])


sigma_os = arithmetic(on_shell)
gamma = (1j * (sigma_os - dagger(sigma_os))).real
shift = (0.5 * (sigma_os + dagger(sigma_os))).real
in_os = arithmetic(rates * occupation)
out_os = arithmetic(rates * (1 - occupation))
assert np.allclose(in_os + out_os, gamma, atol=1e-15)
det_gamma = np.linalg.det(gamma)
assert np.isclose(det_gamma, -0.25 * (rates[0] - rates[1]) ** 2, rtol=1e-9)
gamma_eigs, gamma_vecs = np.linalg.eigh(gamma)
in_eigs, out_eigs = np.linalg.eigvalsh(in_os), np.linalg.eigvalsh(out_os)
assert gamma_eigs[0] < 0 and in_eigs[0] < 0 and out_eigs[0] < 0

h_os = np.diag(levels) + sigma_os
poles = np.linalg.eigvals(h_os)
poles = poles[np.argsort(poles.real)]
assert np.all(poles.imag < 0)

# Sum rule and integrated negative weight on a grid covering the whole axis.
n_grid = 40000
theta = (np.arange(n_grid) + 0.5) * np.pi / n_grid - np.pi / 2
energy = 0.01 * np.tan(theta)
weight = 0.01 / np.cos(theta) ** 2 / (2 * n_grid)  # dE / (2 pi)
a_os = spectral(green(energy, h_os))
total = np.einsum("e,eij->ij", weight, a_os)
sum_error = np.max(np.abs(total - np.eye(2)))
assert sum_error < 1e-6
negative_weight = np.sum(weight * np.minimum(a_os[:, 0, 0].real, 0))

# Negative eigenvalue at every sampled energy; then its deepest value.
scan = np.linspace(-0.04, 0.04, 16001)
a_scan = spectral(green(scan, h_os))
low_scan = np.linalg.eigvalsh(a_scan)[:, 0]
assert np.all(low_scan < 0)


def refine(function, guess):
    found = minimize_scalar(function, bounds=(guess - 2e-5, guess + 2e-5),
                            method="bounded", options={"xatol": 1e-11})
    return found.x, found.fun


def a11(e):
    return spectral(green(e, h_os))[0, 0, 0].real


def lowest(e):
    return np.linalg.eigvalsh(spectral(green(e, h_os))[0])[0]


e_low, low_value = refine(lowest, scan[np.argmin(low_scan)])
e_neg, a11_min = refine(a11, scan[np.argmin(a_scan[:, 0, 0].real)])
e_top, a11_top = refine(lambda e: -a11(e), scan[np.argmax(a_scan[:, 0, 0].real)])
a11_top = -a11_top
assert a11_min < 0 and negative_weight < 0

# Window of negative A_11: direct root search against the quadratic formula.
window = np.array([brentq(a11, -0.01, e_neg, xtol=1e-14),
                   brentq(a11, e_neg, 0.1, xtol=1e-14)])
quadratic = [gamma[0, 0], 2 * gamma[0, 1] * shift[0, 1],
             gamma[1, 1] * shift[0, 1] ** 2 + gamma[1, 1] * det_gamma / 4]
window_formula = np.sort(np.roots(quadratic).real) + levels[1] + shift[1, 1]
assert np.allclose(window, window_formula, atol=1e-9)

# Explicit witness vector of negative weight at the energy of lowest A_11.
g_neg = green(e_neg, h_os)[0]
a_neg = spectral(g_neg)
witness = np.linalg.solve(dagger(g_neg), gamma_vecs[:, 0].astype(complex))
witness_value = (witness.conj() @ a_neg @ witness).real
assert np.isclose(witness_value, gamma_eigs[0], rtol=1e-8)

# Time domain: the norm grows first although both poles are stable.
start = gamma_vecs[:, 0]


def norm2(t):
    return np.linalg.norm(expm(-1j * h_os * t) @ start) ** 2


growth = (norm2(0.1) - norm2(-0.1)) / 0.2
assert np.isclose(growth, -gamma_eigs[0], rtol=1e-3)
times = np.linspace(0, 1000, 2001)
norms = np.array([norm2(t) for t in times])
assert norms.max() > 1 and norm2(40000.0) < 1e-6

# ---- Proper lead self-energy against exact diagonalization ----------------
n_bath, eta = 1200, 5e-4
step = 0.22 / n_bath
bath = -0.10 + step * (np.arange(n_bath) + 0.5)
bath_rate = -2 * lead_sigma(bath, center, width, peak).imag
h_full = np.diag(np.concatenate([levels, bath]))
h_full[:2, 2:] = np.sqrt(bath_rate * step / (2 * np.pi))
h_full[2:, :2] = h_full[:2, 2:].T
values, vectors = np.linalg.eigh(h_full)
probe = np.linspace(-0.03, 0.03, 121)
lorentz = 2 * eta / ((probe[:, None] - values) ** 2 + eta**2)
a_exact = np.einsum("in,en,jn->eij", vectors[:2], lorentz, vectors[:2],
                    optimize=True)
z = probe + 1j * eta
scalar = lead_sigma(z, center, width, peak)
g = green(z, np.diag(levels) + scalar[:, None, None] * ones)
gamma_eta = -2 * scalar.imag[:, None, None] * ones + 2 * eta * np.eye(2)
a_formula = g @ gamma_eta @ dagger(g)
lead_error = np.max(np.abs(a_exact - a_formula)) / np.max(np.abs(a_exact))
assert lead_error < 3e-3  # cut tails of the discretized lead
assert np.linalg.eigvalsh(a_formula).min() > 0


def proper_a(e):
    e = np.atleast_1d(e)
    scalar = lead_sigma(e, center, width, peak)
    return spectral(green(e, np.diag(levels) + scalar[:, None, None] * ones))


proper_a11 = proper_a(e_neg)[0, 0, 0].real
proper_scan = proper_a(scan)
assert np.linalg.eigvalsh(proper_scan).min() > -1e-9 * np.abs(proper_scan).max()

# ---- Geometric on-shell average restores positivity -----------------------
gamma_geo = np.sqrt(np.outer(rates, rates))
h_geo = np.diag(levels) + shift - 0.5j * gamma_geo
a_geo = spectral(green(scan, h_geo))
assert np.linalg.eigvalsh(a_geo).min() > -1e-9 * np.abs(a_geo).max()
geo_a11 = spectral(green(e_neg, h_geo))[0, 0, 0].real

# ---- Indefinite S_in with positive Gamma: A is PSD but Gn is not -----------
out_large = 0.01 * np.eye(2)
gamma_mixed = in_os + out_large
assert np.linalg.eigvalsh(gamma_mixed)[0] > 0
g = green(0.0, np.diag(levels) - 0.5j * gamma_mixed)[0]
mixed_a_low = np.linalg.eigvalsh(spectral(g))[0]
mixed_n_low = np.linalg.eigvalsh(g @ in_os @ dagger(g))[0]
assert mixed_a_low > 0 and mixed_n_low < 0


# ---- Printed results -------------------------------------------------------
def show(label, numbers, unit, form=".6f"):
    text = ", ".join(format(float(x), form) for x in np.ravel(numbers))
    print(f"{label}: {text} {unit}".rstrip())


show("levels e1, e2", levels, "Ha", ".3f")
show("lead center, half-width, peak rate", [center, width, peak], "Ha", ".3f")
show("lead mu, kT", [mu, kt], "Ha", ".3f")
show("on-shell rates g(e1), g(e2)", rates, "Ha")
show("lead occupations f(e1), f(e2)", occupation, "")
show("Gamma 11, 12, 22", [gamma[0, 0], gamma[0, 1], gamma[1, 1]], "Ha")
show("Lambda 11, 12, 22", [shift[0, 0], shift[0, 1], shift[1, 1]], "Ha")
show("det Gamma", det_gamma, "Ha^2", ".4e")
show("eigenvalues of Gamma", gamma_eigs, "Ha")
show("S_in 11, 12, 22", [in_os[0, 0], in_os[0, 1], in_os[1, 1]], "Ha")
show("S_out 11, 12, 22", [out_os[0, 0], out_os[0, 1], out_os[1, 1]], "Ha")
show("eigenvalues of S_in", in_eigs, "Ha")
show("eigenvalues of S_out", out_eigs, "Ha")
show("poles, real parts", poles.real, "Ha")
show("poles, imaginary parts", poles.imag, "Ha")
show("sum rule, largest error", sum_error, "", ".1e")
show("energy of lowest A11", e_neg, "Ha")
g_list = np.array([g_neg[0, 0], g_neg[0, 1], g_neg[1, 1]])
show("there Re G 11, 12, 22", g_list.real, "1/Ha", ".3f")
show("there Im G 11, 12, 22", g_list.imag, "1/Ha", ".3f")
show("there A 11, 12, 22",
     [a_neg[0, 0].real, a_neg[0, 1].real, a_neg[1, 1].real], "1/Ha", ".3f")
show("there eigenvalues of A", np.linalg.eigvalsh(a_neg), "1/Ha", ".3f")
show("lowest A11 converted", a11_min / HARTREE_EV, "1/eV", ".4f")
show("there A11, proper lead", proper_a11, "1/Ha", ".3f")
show("there A11, geometric average", geo_a11, "1/Ha", ".3f")
show("window of negative A11", window, "Ha")
show("integrated negative weight of A11", negative_weight, "states", ".5f")
show("peak of A11: energy", e_top, "Ha")
show("peak of A11: height", a11_top, "1/Ha", ".1f")
show("lowest eigenvalue of A: energy", e_low, "Ha")
show("lowest eigenvalue of A: value", low_value, "1/Ha", ".3f")
show("initial growth rate of squared norm", growth, "Ha")
show("largest squared norm", norms.max(), "", ".4f")
show("time of largest squared norm", times[np.argmax(norms)], "a.u.", ".1f")
show("mixed case at E=0, lowest eigenvalue of A", mixed_a_low, "1/Ha", ".3f")
show("mixed case at E=0, lowest eigenvalue of Gn", mixed_n_low, "1/Ha", ".3f")
show("mixed case, S_out = this times identity", out_large[0, 0], "Ha", ".3f")
show("chain hopping, level, coupling", [hop, site, tau], "Ha", ".3f")
show("chain bound-state energy", bound, "Ha")
show("chain bound weight, band weight", [residue, band_weight], "")
show("Keldysh equation vs time evolution, error", keldysh_error, "", ".1e")
show("lead formula vs diagonalization, rel. error", lead_error, "", ".1e")
print("all assertions hold")
```

Printed output:

```
levels e1, e2: -0.010, 0.010 Ha
lead center, half-width, peak rate: 0.010, 0.005, 0.010 Ha
lead mu, kT: 0.000, 0.005 Ha
on-shell rates g(e1), g(e2): 0.000588, 0.010000 Ha
lead occupations f(e1), f(e2): 0.880797, 0.119203
Gamma 11, 12, 22: 0.000588, 0.005294, 0.010000 Ha
Lambda 11, 12, 22: -0.001176, -0.000588, 0.000000 Ha
det Gamma: -2.2145e-05 Ha^2
eigenvalues of Gamma: -0.001789, 0.012377 Ha
S_in 11, 12, 22: 0.000518, 0.000855, 0.001192 Ha
S_out 11, 12, 22: 0.000070, 0.004439, 0.008808 Ha
eigenvalues of S_in: -0.000064, 0.001774 Ha
eigenvalues of S_out: -0.001789, 0.010667 Ha
poles, real parts: -0.010840, 0.009664 Ha
poles, imaginary parts: -0.000369, -0.004925 Ha
sum rule, largest error: 6.4e-15
energy of lowest A11: 0.009969 Ha
there Re G 11, 12, 22: 48.623, -26.001, 11.954 1/Ha
there Im G 11, 12, 22: 2.451, 4.584, -205.560 1/Ha
there A 11, 12, 22: -4.902, -9.167, 411.119 1/Ha
there eigenvalues of A: -5.104, 411.321 1/Ha
lowest A11 converted: -0.1802 1/eV
there A11, proper lead: 0.001 1/Ha
there A11, geometric average: 0.326 1/Ha
window of negative A11: 0.004512, 0.026077 Ha
integrated negative weight of A11: -0.00635 states
peak of A11: energy: -0.010840 Ha
peak of A11: height: 5511.1 1/Ha
lowest eigenvalue of A: energy: -0.010448 Ha
lowest eigenvalue of A: value: -67.614 1/Ha
initial growth rate of squared norm: 0.001789 Ha
largest squared norm: 1.0613
time of largest squared norm: 53.0 a.u.
mixed case at E=0, lowest eigenvalue of A: 77.167 1/Ha
mixed case at E=0, lowest eigenvalue of Gn: -0.513 1/Ha
mixed case, S_out = this times identity: 0.010 Ha
chain hopping, level, coupling: 0.010, 0.025, 0.008 Ha
chain bound-state energy: 0.027727 Ha
chain bound weight, band weight: 0.875643, 0.124357
Keldysh equation vs time evolution, error: 3.1e-05
lead formula vs diagonalization, rel. error: 3.9e-04
all assertions hold
```
